# Spin-dependent electron scattering from Dirac phase shifts: a numerical check

```python
"""
Elastic scattering of a Dirac electron by a central potential V(r).
Result under test: the amplitude matrix on the upper spinor is
    M = f - i g sigma.n,   n = k_in x k_out / |k_in x k_out|,
    f = 1/(2ik) sum_l {(l+1)[exp(2i d+)-1] + l[exp(2i d-)-1]} P_l(cos th)
    g = 1/(2ik) sum_l [exp(2i d-) - exp(2i d+)] sin th P_l'(cos th)
with d+ and d- the phase shifts for j = l+1/2 and j = l-1/2, and
    I = |f|^2+|g|^2, S = 2 Im(f* g)/I, T = (|f|^2-|g|^2)/I, U = 2 Re(f* g)/I.
Model: V = -Z exp(-r/a)/r. Atomic units; eps is the kinetic energy,
c the speed of light, k the wave number, kappa the Dirac quantum number.
"""
import numpy as np
from numpy.polynomial.legendre import legval, legder, leggauss
from scipy.special import spherical_jn, spherical_yn, lpmv
from scipy.constants import fine_structure, physical_constants

C_LIGHT = 1.0 / fine_structure
HARTREE_EV = physical_constants['Hartree energy in eV'][0]
BOHR_ANG = physical_constants['Bohr radius'][0] * 1e10
SIGMA = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
ONE = np.eye(2)


def sigma_dot(v):
    return np.einsum('...i,ijk->...jk', v, SIGMA)


def direction(theta, phi=0.0):
    return np.array([np.sin(theta) * np.cos(phi),
                     np.sin(theta) * np.sin(phi), np.cos(theta)])


def solve_radial(Z, a, eps, c, lmax, h=1e-3):
    """Integrate the radial Dirac equations in ln r for all kappa at once."""
    kap = np.array([-(l + 1) for l in range(lmax + 1)]
                   + list(range(1, lmax + 1)), dtype=float)
    n = int(np.ceil(np.log(20.0 / 5e-5) / h))
    r_half = 5e-5 * a * np.exp(0.5 * h * np.arange(2 * n + 1))
    V = -Z * np.exp(-r_half / a) / r_half
    A = (r_half * (eps - V + 2 * c * c) / c).tolist()
    B = (r_half * (eps - V) / c).tolist()
    zeta = Z / c
    gam = np.sqrt(kap**2 - zeta**2)
    # regular power-law start at a point charge
    g = np.where(kap < 0, 1.0, zeta)
    f = np.where(kap < 0, -zeta / (gam - kap), gam + kap)
    G = np.empty((n + 1, kap.size))
    F = np.empty((n + 1, kap.size))
    G[0], F[0] = g, f
    for i in range(n):
        a0, a1, a2 = A[2 * i], A[2 * i + 1], A[2 * i + 2]
        b0, b1, b2 = B[2 * i], B[2 * i + 1], B[2 * i + 2]
        g1, f1 = a0 * f - kap * g, kap * f - b0 * g
        gt, ft = g + 0.5 * h * g1, f + 0.5 * h * f1
        g2, f2 = a1 * ft - kap * gt, kap * ft - b1 * gt
        gt, ft = g + 0.5 * h * g2, f + 0.5 * h * f2
        g3, f3 = a1 * ft - kap * gt, kap * ft - b1 * gt
        gt, ft = g + h * g3, f + h * f3
        g4, f4 = a2 * ft - kap * gt, kap * ft - b2 * gt
        g = g + h / 6 * (g1 + 2 * g2 + 2 * g3 + g4)
        f = f + h / 6 * (f1 + 2 * f2 + 2 * f3 + f4)
        G[i + 1], F[i + 1] = g, f
    # match both components to free waves at the outer radius
    k = np.sqrt(eps * (eps + 2 * c * c)) / c
    R = r_half[-1]
    s = np.sign(kap).astype(int)
    l = np.where(kap > 0, kap, -kap - 1).astype(int)
    lbar = l - s
    eta = c * k / (eps + 2 * c * c)
    j, y = spherical_jn(l, k * R), spherical_yn(l, k * R)
    jb, yb = spherical_jn(lbar, k * R), spherical_yn(lbar, k * R)
    u, v = G[-1] / R, F[-1] / (R * eta * s)
    det = y * jb - j * yb
    cos_part = (y * v - yb * u) / det
    sin_part = (j * v - jb * u) / det
    delta = np.arctan(sin_part / cos_part)
    norm = cos_part / np.cos(delta)
    dplus = delta[:lmax + 1]
    dminus = np.concatenate([[0.0], delta[lmax + 1:]])
    return dict(k=k, c=c, eps=eps, Z=Z, a=a, h=h, kap=kap.astype(int), l=l,
                delta=delta, dplus=dplus, dminus=dminus, r=r_half[::2],
                G=G / norm, F=F / norm)


def legendre_coefficients(sol):
    l = np.arange(sol['dplus'].size)
    sp, sm = np.exp(2j * sol['dplus']), np.exp(2j * sol['dminus'])
    fl = ((l + 1) * (sp - 1) + l * (sm - 1)) / (2j * sol['k'])
    gl = (sm - sp) / (2j * sol['k'])
    return fl, legder(gl)


def amplitudes(sol, theta):
    fl, gl = legendre_coefficients(sol)
    x = np.cos(theta)
    return legval(x, fl), np.sin(theta) * legval(x, gl)


def spin_parameters(f, g):
    I = abs(f)**2 + abs(g)**2
    return (I, 2 * np.imag(np.conj(f) * g) / I,
            (abs(f)**2 - abs(g)**2) / I, 2 * np.real(np.conj(f) * g) / I)


def matrix_from_phases(sol, k_out, k_in):
    fl, gl = legendre_coefficients(sol)
    x = k_out @ k_in
    f = np.asarray(legval(x, fl))[..., None, None]
    g_over_sin = np.asarray(legval(x, gl))[..., None, None]
    return f * ONE - 1j * g_over_sin * sigma_dot(np.cross(k_in, k_out))


def born_matrix(sol, k_out, k_in):
    """First Born amplitude from free Dirac plane-wave spinors."""
    k, c, W = sol['k'], sol['c'], sol['eps'] + sol['c']**2
    q2 = k**2 * np.sum((k_out - k_in)**2, axis=-1)
    Vq = -4 * np.pi * sol['Z'] / (q2 + 1 / sol['a']**2)
    lower = c**2 * k**2 * sigma_dot(k_out) @ sigma_dot(k_in) / (W + c**2)
    return (-np.asarray(Vq)[..., None, None] / (4 * np.pi * c**2)
            * ((W + c**2) * ONE + lower))


def sphere_grid(n=80):
    x, w = leggauss(n)
    phi = 2 * np.pi * np.arange(n) / n
    X, P = np.meshgrid(x, phi, indexing='ij')
    s = np.sqrt(1 - X**2)
    pts = np.stack([s * np.cos(P), s * np.sin(P), X], -1).reshape(-1, 3)
    return pts, np.repeat(w, n) * 2 * np.pi / n


def unitarity_integral(sol, matrix, theta):
    """(k/4pi) * integral of M(q,k_out)^dagger M(q,k_in) over directions q."""
    pts, w = sphere_grid()
    m_in = matrix(sol, pts, direction(0.0))
    m_out = matrix(sol, pts, direction(theta))
    return sol['k'] / (4 * np.pi) * np.einsum(
        'n,nba,nbc->ac', w, m_out.conj(), m_in)


def clebsch(kappa, m):
    l = kappa if kappa > 0 else -kappa - 1
    p = np.sqrt((l + 0.5 + m) / (2 * l + 1))
    q = np.sqrt((l + 0.5 - m) / (2 * l + 1))
    return (p, q) if kappa < 0 else (-q, p)


def harmonic(l, mu, x):
    """Spherical harmonic without its azimuthal factor, |mu| <= 1."""
    if abs(mu) > l:
        return np.zeros_like(x)
    base = np.sqrt((2 * l + 1) / (4 * np.pi))
    if mu == 0:
        return base * lpmv(0, l, x)
    return mu * base / np.sqrt(l * (l + 1)) * lpmv(1, l, x)


def spinor(kappa, m, x):
    l = kappa if kappa > 0 else -kappa - 1
    cu, cd = clebsch(kappa, m)
    return (cu * harmonic(l, int(m - 0.5), x),
            cd * harmonic(l, int(m + 0.5), x))


def matrix_by_volume_integral(sol, theta, stride=16, nang=64):
    """Amplitude from the integral of exp(-i k_out.r) V psi over space."""
    k, c, W = sol['k'], sol['c'], sol['eps'] + sol['c']**2
    r = sol['r'][::stride]
    G, F = sol['G'][::stride], sol['F'][::stride]
    x, w = leggauss(nang)
    phi = 2 * np.pi * np.arange(nang) / nang
    across = np.sin(theta) * np.sqrt(1 - x**2)[:, None] * np.cos(phi)
    along = np.cos(theta) * x[:, None]
    wave = np.exp(-1j * k * r[:, None, None] * (across + along))
    kernel = {mu: wave @ np.exp(1j * mu * phi) * 2 * np.pi / nang
              for mu in (-1, 0, 1)}
    V = -sol['Z'] * np.exp(-r / sol['a']) / r
    radial_weight = V * r**3 * sol['h'] * stride
    columns = []
    for m in (0.5, -0.5):
        pick = 0 if m > 0 else 1
        coef = np.array([1j**int(l) * np.sqrt(4 * np.pi * (2 * l + 1))
                         * clebsch(int(q), m)[pick]
                         for q, l in zip(sol['kap'], sol['l'])])
        coef = coef * np.exp(1j * sol['delta'])
        up = np.array([spinor(int(q), m, x) for q in sol['kap']])
        low = np.array([spinor(-int(q), m, x) for q in sol['kap']])
        parts = []
        for radial, ang in ((G, up), (1j * F, low)):
            for comp, mu in ((0, int(m - 0.5)), (1, int(m + 0.5))):
                psi = (radial / r[:, None] * coef) @ ang[:, comp, :]
                parts.append(radial_weight @ (psi * kernel[mu]) @ w)
        upper, lower = np.array(parts[:2]), np.array(parts[2:])
        columns.append(-((W + c**2) * upper + c * k
                         * sigma_dot(direction(theta)) @ lower)
                       / (4 * np.pi * c**2))
    return np.array(columns).T


# ---------------------------------------------------------------- example
Z, a, energy_ev, lmax = 80.0, 0.2, 1000.0, 36
eps = energy_ev / HARTREE_EV
sol = solve_radial(Z, a, eps, C_LIGHT, lmax)
k = sol['k']
print(f"model: Z = {Z:.0f}, a = {a} bohr, kinetic energy = {energy_ev:.0f} eV")
print(f"eps = {eps:.4f} hartree, c = {C_LIGHT:.4f} a.u., k = {k:.5f} /bohr")
print(f"largest l = {lmax}, |phase shift| there = "
      f"{abs(sol['dplus'][-1]):.1e} rad")
print("phase shifts modulo pi (rad): l, j=l+1/2, j=l-1/2")
for l in range(7):
    minus = f"{sol['dminus'][l]:9.5f}" if l else "     none"
    print(f"  {l}  {sol['dplus'][l]:9.5f}  {minus}")

print("angle (deg), f (bohr), g (bohr)")
angles = (30, 60, 90, 120, 150)
for deg in angles:
    f, g = amplitudes(sol, np.radians(deg))
    print(f"  {deg:3d}  {f.real:9.5f}{f.imag:+9.5f}i  "
          f"{g.real:9.5f}{g.imag:+9.5f}i")
print("angle (deg), dsigma/dOmega (bohr^2/sr), S, T, U")
for deg in angles:
    I, S, T, U = spin_parameters(*amplitudes(sol, np.radians(deg)))
    print(f"  {deg:3d}  {I:10.6f}  {S:8.5f}  {T:8.5f}  {U:8.5f}")

scan = np.arange(50, 1796) / 10.0
I, S, T, U = spin_parameters(*amplitudes(sol, np.radians(scan)))
for i in range(1, scan.size - 1):
    if I[i] < I[i - 1] and I[i] < I[i + 1]:
        print(f"cross-section minimum on the scan grid: {scan[i]:.1f} deg, "
              f"{I[i]:.6f} bohr^2/sr, S = {S[i]:.4f}")
for name, i in (("largest", np.argmax(S)), ("smallest", np.argmin(S))):
    print(f"{name} S = {S[i]:.4f} at {scan[i]:.1f} deg, "
          f"dsigma/dOmega = {I[i]:.6f} bohr^2/sr")

# ------------------------------------ total cross section, two roads
x, w = leggauss(100)
I_x = spin_parameters(*amplitudes(sol, np.arccos(x)))[0]
sigma_quad = 2 * np.pi * np.sum(w * I_x)
ls = np.arange(lmax + 1)
sigma_sum = 4 * np.pi / k**2 * np.sum((ls + 1) * np.sin(sol['dplus'])**2
                                      + ls * np.sin(sol['dminus'])**2)
assert abs(sigma_quad / sigma_sum - 1) < 1e-10
print(f"total cross section = {sigma_sum:.5f} bohr^2 = "
      f"{sigma_sum * BOHR_ANG**2:.5f} angstrom^2")

# ------------------ amplitude and spin parameters from the volume integral
worst_amp = worst_spin = 0.0
for deg in (60, 120):
    th = np.radians(deg)
    M = matrix_by_volume_integral(sol, th)
    f, g = amplitudes(sol, th)
    I0, S0, T0, U0 = spin_parameters(f, g)
    expected = np.array([[f, -g], [g, f]])
    worst_amp = max(worst_amp, np.max(abs(M - expected)) / np.sqrt(I0))
    Md = M.conj().T
    tr = np.trace(M @ Md).real
    S1 = np.trace(M @ SIGMA[1] @ Md).real / tr
    T1 = np.trace(M @ SIGMA[2] @ Md @ SIGMA[2]).real / tr
    U1 = np.trace(M @ SIGMA[2] @ Md @ SIGMA[0]).real / tr
    worst_spin = max(worst_spin, abs(S1 - S0), abs(T1 - T0), abs(U1 - U0))
print(f"volume integral: amplitude deviation {worst_amp:.1e}, "
      f"S,T,U deviation {worst_spin:.1e}")
# tolerance: Runge-Kutta phase errors summed over the partial waves
assert worst_amp < 2e-4 and worst_spin < 4e-4

# ------------------------------------------- unitarity at a finite angle
th = np.radians(70)
f, g = amplitudes(sol, th)
M = unitarity_integral(sol, matrix_from_phases, th)
dev = np.max(abs(M - np.array([[f.imag, -g.imag], [g.imag, f.imag]])))
assert dev < 1e-9
f0, g0 = amplitudes(sol, 0.0)
assert abs(f0.imag - k * sigma_quad / (4 * np.pi)) < 1e-9
print(f"unitarity at 70 deg: deviation {dev:.1e} bohr")
print(f"forward: Im f = {f0.imag:.5f} bohr, k sigma/(4 pi) = "
      f"{k * sigma_quad / (4 * np.pi):.5f} bohr")

# ---------------------------- final polarization for a general beam
P = np.array([0.3, 0.5, 0.4])
th, ph = np.radians(90), np.radians(40)
M = matrix_from_phases(sol, direction(th, ph), direction(0.0))
out = M @ (ONE + sigma_dot(P)) @ M.conj().T / 2
intensity = np.trace(out).real
P_trace = np.array([np.trace(out @ s).real for s in SIGMA]) / intensity
I0, S0, T0, U0 = spin_parameters(*amplitudes(sol, th))
n = np.array([-np.sin(ph), np.cos(ph), 0.0])
Pn = P @ n
Pp = P - Pn * n
P_formula = ((Pn + S0) * n + T0 * Pp + U0 * np.cross(n, Pp)) / (1 + S0 * Pn)
assert np.max(abs(P_trace - P_formula)) < 1e-10
assert abs(intensity - I0 * (1 + S0 * Pn)) < 1e-10

# ---------------------------- two beam experiments at 120 degrees
th = np.radians(120)
I0, S0, T0, U0 = spin_parameters(*amplitudes(sol, th))
rates = []
for ph in (0.0, np.pi):
    M = matrix_from_phases(sol, direction(th, ph), direction(0.0))
    rho = (ONE + 0.5 * SIGMA[1]) / 2
    rates.append(np.trace(M @ rho @ M.conj().T).real)
asym = (rates[0] - rates[1]) / (rates[0] + rates[1])
assert abs(asym - 0.5 * S0) < 1e-10
print(f"120 deg, P = 0.5 along y: phi=0 {rates[0]:.6f}, "
      f"phi=180 {rates[1]:.6f} bohr^2/sr")
print(f"  asymmetry = {asym:.5f}")
M = matrix_from_phases(sol, direction(th), direction(0.0))
out = M @ (ONE + SIGMA[2]) @ M.conj().T / 2
Pz = np.array([np.trace(out @ s).real for s in SIGMA]) / np.trace(out).real
assert np.max(abs(Pz - np.array([U0, S0, T0]))) < 1e-10
print(f"120 deg, phi=0, P = 1 along z: final P = "
      f"({Pz[0]:.5f}, {Pz[1]:.5f}, {Pz[2]:.5f})")

# --------------- weak potential: first Born f, g and leading-order S
weak = solve_radial(0.1, 0.005, C_LIGHT**2, C_LIGHT, 20)
print("weak test: Z = 0.1, a = 0.005 bohr, eps = c^2")
for deg in (90, 120):
    th = np.radians(deg)
    f, g = amplitudes(weak, th)
    B = born_matrix(weak, direction(th), direction(0.0))
    fB, gB = B[0, 0].real, B[1, 0].real
    M2 = unitarity_integral(weak, born_matrix, th)
    S_second = (2 * (fB * M2[1, 0].real - gB * M2[0, 0].real)
                / (fB**2 + gB**2))
    S_phase = spin_parameters(f, g)[1]
    print(f"  {deg} deg: f/f_Born = {f.real / fB:.5f}, "
          f"g/g_Born = {g.real / gB:.5f}")
    print(f"    S phases = {S_phase:.4e}, leading order = {S_second:.4e}")
    # tolerances: next order in the potential strength
    assert abs(f.real / fB - 1) < 0.01 and abs(g.real / gB - 1) < 0.01
    assert abs(S_phase / S_second - 1) < 0.03

# --------------- spin-flip amplitude vanishes as 1/c^2
grid = np.radians(np.linspace(1, 179, 357))
gmax = []
for factor in (10, 20):
    s = solve_radial(Z, a, eps, factor * C_LIGHT, lmax)
    gmax.append(np.max(abs(amplitudes(s, grid)[1])))
gmax_true = np.max(abs(amplitudes(sol, grid)[1]))
print(f"max |g|: c {gmax_true:.5f}, 10c {gmax[0]:.3e}, "
      f"20c {gmax[1]:.3e} bohr")
print(f"  ratio 10c to 20c = {gmax[0] / gmax[1]:.4f}")
assert abs(gmax[0] / gmax[1] - 4) < 0.2

print("all tests passed")
```

Printed output:

```
model: Z = 80, a = 0.2 bohr, kinetic energy = 1000 eV
eps = 36.7493 hartree, c = 137.0360 a.u., k = 8.57733 /bohr
largest l = 36, |phase shift| there = 5.0e-10 rad
phase shifts modulo pi (rad): l, j=l+1/2, j=l-1/2
  0   -0.00777       none
  1    0.99014    1.30195
  2   -1.20933   -1.12537
  3   -0.55859   -0.52829
  4    0.77528    0.77809
  5    0.31803    0.31867
  6    0.15046    0.15071
angle (deg), f (bohr), g (bohr)
   30   -0.36729 +0.58237i   -0.01706 -0.00129i
   60    0.21675 -0.14743i   -0.02881 +0.01255i
   90    0.24488 -0.06459i   -0.02599 +0.03163i
  120   -0.34264 -0.25295i   -0.01122 +0.03178i
  150   -0.08236 +0.03414i    0.00045 +0.01544i
angle (deg), dsigma/dOmega (bohr^2/sr), S, T, U
   30    0.474344   0.04390   0.99877   0.02326
   60    0.069703  -0.04385   0.97167  -0.23225
   90    0.065812   0.18433   0.94907  -0.25551
  120    0.182525  -0.15042   0.98755  -0.04597
  150    0.008187  -0.31447   0.94169   0.11970
cross-section minimum on the scan grid: 51.4 deg, 0.011673 bohr^2/sr, S = -0.4909
cross-section minimum on the scan grid: 99.2 deg, 0.015375 bohr^2/sr, S = -0.1799
cross-section minimum on the scan grid: 151.3 deg, 0.006941 bohr^2/sr, S = -0.2534
largest S = 0.2020 at 92.9 deg, dsigma/dOmega = 0.040366 bohr^2/sr
smallest S = -0.4939 at 51.7 deg, dsigma/dOmega = 0.011782 bohr^2/sr
total cross section = 2.45625 bohr^2 = 0.68782 angstrom^2
volume integral: amplitude deviation 1.1e-06, S,T,U deviation 1.8e-07
unitarity at 70 deg: deviation 3.0e-16 bohr
forward: Im f = 1.67654 bohr, k sigma/(4 pi) = 1.67654 bohr
120 deg, P = 0.5 along y: phi=0 0.168797, phi=180 0.196252 bohr^2/sr
  asymmetry = -0.07521
120 deg, phi=0, P = 1 along z: final P = (-0.04597, -0.15042, 0.98755)
weak test: Z = 0.1, a = 0.005 bohr, eps = c^2
  90 deg: f/f_Born = 1.00039, g/g_Born = 1.00048
    S phases = -1.3814e-04, leading order = -1.3808e-04
  120 deg: f/f_Born = 1.00044, g/g_Born = 1.00058
    S phases = -2.1241e-04, leading order = -2.1229e-04
max |g|: c 0.04114, 10c 3.710e-04, 20c 9.268e-05 bohr
  ratio 10c to 20c = 4.0033
all tests passed
```
